# Electron and Hole Ionization Coefficients from Two Multiplication Readings

How wide may a high-field layer be made, at a given field, before it breaks down? Suppose that a silicon carbide layer 1000 nm wide multiplies an injected electron current by 1.3 and an injected hole current by 3.0. If each reading is credited to the injected carrier alone, the predicted limit at the same field is about 1.7 µm. If both carriers are allowed to ionize, it is about 2.3 µm. The choice between these widths hangs on how two multiplication readings are turned into two ionization coefficients.

Let the layer occupy $0<x<W$. Electrons drift toward $+x$ and holes toward $-x$. The electron coefficient $\alpha$ is the mean number of ionizing collisions per unit length of electron drift, and $\beta$ is the same quantity for holes. Each collision creates one electron–hole pair. The field is uniform, and the coefficients depend on the field alone, so both are constant across the layer.

The electron reading $M_n$ is the total current divided by the injected current when only electrons enter, at $x=0$. The hole reading $M_p$ is the same ratio when only holes enter, at $x=W$. The result to be derived is

$$\alpha=\frac{M_n-1}{W}\,\frac{\ln(M_n/M_p)}{M_n-M_p},\qquad
\beta=\frac{M_p-1}{W}\,\frac{\ln(M_n/M_p)}{M_n-M_p}. \tag{1}$$

## First derivation: balance of currents

Take a steady state with no recombination and no generation except by impact. A measured dark current has been subtracted. Let $J_n$ and $J_p$ be the magnitudes of the electron and hole current densities. Both conventional currents point toward $-x$, so the magnitudes add.

The electron particle flux toward $+x$ is $J_n/q$, where $q$ is the elementary charge. The hole flux, measured toward $+x$, is $-J_p/q$. In a steady state the divergence of each flux equals the pair generation rate $(\alpha J_n+\beta J_p)/q$. Multiplication by $q$ gives

$$\frac{dJ_n}{dx}=\alpha J_n+\beta J_p,\qquad
-\frac{dJ_p}{dx}=\alpha J_n+\beta J_p. \tag{2}$$

Subtracting the second equation from the first shows that $J=J_n+J_p$ is constant. Put $J_p=J-J_n$ into the first equation and define $\delta=\alpha-\beta$:

$$\frac{dJ_n}{dx}=\delta J_n+\beta J.$$

Multiplication by $e^{-\delta x}$ makes the terms in $J_n$ a single derivative:

$$\frac{d}{dx}\left(J_ne^{-\delta x}\right)=\beta Je^{-\delta x}.$$

Integrate from 0 to $W$, then multiply by $e^{\delta W}$:

$$J_n(W)=J_n(0)e^{\delta W}+\beta J\,\frac{e^{\delta W}-1}{\delta}. \tag{3}$$

In the hole run no electrons enter, so $J_n(0)=0$. The injected hole current is $J_p(W)=J/M_p$, which leaves $J_n(W)=J(1-1/M_p)$. Equation (3), divided by $J$, becomes

$$1-\frac1{M_p}=\beta\,\frac{e^{\delta W}-1}{\delta}. \tag{4}$$

In the electron run no holes enter, so $J_p(W)=0$ and $J_n(W)=J$. The injected current is $J_n(0)=J/M_n$. The value of $J$ may differ from that of the hole run, but it cancels again:

$$1=\frac{e^{\delta W}}{M_n}+\beta\,\frac{e^{\delta W}-1}{\delta}.$$

Both runs use the same field and temperature, so the last term is the one in (4). Replacing it by $1-1/M_p$ gives $e^{\delta W}/M_n=1/M_p$, hence

$$\frac{M_n}{M_p}=e^{\delta W},\qquad
\delta=\frac{\ln(M_n/M_p)}{W}. \tag{5}$$

The ratio of the readings therefore fixes the difference of the coefficients. For $\beta$, use $e^{\delta W}-1=(M_n-M_p)/M_p$ in (4):

$$\beta=\delta\left(1-\frac1{M_p}\right)\frac{M_p}{M_n-M_p}
=\delta\,\frac{M_p-1}{M_n-M_p}.$$

Finally,

$$\alpha=\beta+\delta=\delta\,\frac{M_p-1+M_n-M_p}{M_n-M_p}
=\delta\,\frac{M_n-1}{M_n-M_p}.$$

With $\delta$ from (5), these are the two formulas in (1).

## Second derivation: counting descendants

Now follow a single pair created at $x$. Let $m(x)$ be the mean number of pairs that finally result, including the original. The electron crosses the distance from $x$ to $W$, and the hole crosses the distance from $x$ to 0. An ionization at $\xi$ creates a new pair, whose own mean yield is $m(\xi)$. Adding the original pair and all the yields gives

$$m(x)=1+\alpha\int_x^W m(\xi)\,d\xi+\beta\int_0^x m(\xi)\,d\xi. \tag{6}$$

An electron injected at $x=0$ is equivalent to a pair created there, because the accompanying hole leaves at once. Thus $m(0)=M_n$, and likewise $m(W)=M_p$. Each final pair carries one elementary charge through the outer circuit, so the ratio of numbers is also the ratio of currents.

Setting $x=0$ and then $x=W$ in (6) gives

$$M_n-1=\alpha\int_0^W m\,dx,\qquad
M_p-1=\beta\int_0^W m\,dx.$$

For $\beta>0$, division yields $\alpha/\beta=(M_n-1)/(M_p-1)$ before any differential equation has been solved. The remaining unknown is the integral. Differentiate (6), noting that $x$ is a lower limit in the first integral and an upper limit in the second:

$$\frac{dm}{dx}=-\alpha m+\beta m=-\delta m,
\qquad m(x)=M_ne^{-\delta x}.$$

At $x=W$ this reproduces (5). Integrating $dm/dx=-\delta m$ across the layer gives $M_p-M_n=-\delta\int_0^W m\,dx$, so

$$\int_0^W m\,dx=\frac{M_n-M_p}{\delta}
=W\,\frac{M_n-M_p}{\ln(M_n/M_p)}\equiv W\bar m. \tag{7}$$

Here $\bar m$ is the mean yield of pairs created uniformly over the layer. The result takes the compact form

$$\alpha=\frac{M_n-1}{W\bar m},\qquad
\beta=\frac{M_p-1}{W\bar m}. \tag{8}$$

This is (1) again. The excess $M_n-1$ counts all the extra pairs, including those produced by later generations. Division by $\bar m$ removes the descendants and leaves the ionizations made by the injected electron itself, which number $\alpha W$ on average.

The same counting can be written in terms of random flights. Let $z(x)$ and $y(x)$ be the mean final numbers of carriers, electrons plus holes, that descend from one electron or one hole at $x$. With a constant ionization probability per unit length, the electron's first flight has an exponential distribution. After the first ionization there are two electrons and one hole:

$$z(x)=e^{-\alpha(W-x)}+\int_x^W\alpha e^{-\alpha(\xi-x)}
[2z(\xi)+y(\xi)]\,d\xi. \tag{9}$$

The first term is the chance of leaving without ionizing. Differentiating the exponentials contributes $\alpha z$, and the lower limit contributes $-\alpha(2z+y)$. Therefore $z'=-\alpha(z+y)$, with $z(W)=1$. The mirror equation for a hole gives $y'=\beta(z+y)$, with $y(0)=1$. Integrating both and using $z+y=2m$, since each pair contains two carriers, recovers (6). The flight form is needed below, where the exponential distribution is given up.

## Limits, uniqueness and breakdown

When the readings approach a common value $M$, both numerator and denominator of the logarithmic factor vanish. Write $D=M_n-M_p$. Then $\ln(1+D/M_p)/D\to1/M_p$, and

$$\alpha=\beta=\frac{M-1}{MW}.$$

If $M_p=1$ and $M_n>1$, equation (1) gives $\beta=0$ and $\alpha=\ln(M_n)/W$, the exponential growth law of a single ionizing carrier. If both readings are close to 1, then $\bar m\to1$ and, to leading order, $\alpha=(M_n-1)/W$ and $\beta=(M_p-1)/W$.

Every finite pair of readings with $M_n,M_p\ge1$ gives one non-negative pair of coefficients. The sign follows because $\ln(M_n/M_p)$ and $M_n-M_p$ have the same sign. Uniqueness follows because the derivation fixes first $\delta$ and then $\beta$. Substituting (1) into (4) returns the chosen $M_p$, and (5) then returns $M_n$.

It remains to show that such a pair describes a layer below breakdown. For fixed coefficients and a variable width $w$, equation (4) reads

$$\frac1{M_p(w)}=1-\beta\int_0^w e^{\delta x}\,dx. \tag{10}$$

For $\beta>0$ the right side falls steadily from 1. If it is still positive at $W$, it was positive at every smaller width. For $\beta=0$ it stays at 1. For positive coefficients, breakdown is the width at which it reaches zero:

$$\beta\,\frac{e^{\delta W_B}-1}{\delta}=1,\qquad
e^{\delta W_B}=1+\frac{\delta}{\beta}=\frac{\alpha}{\beta},$$

$$W_B=\frac{\ln(\alpha/\beta)}{\alpha-\beta}. \tag{11}$$

For equal coefficients the limit is $W_B=1/\alpha$. If either coefficient is zero there is no finite breakdown width in this model, because feedback needs both carriers.

The counting picture confirms that a positive solution is a true mean. Let $S_k(x)$ count pairs through generation $k$, with $S_0=1$. Each next sum follows by putting $S_k$ under the integrals in (6). Since $S_0\le m$ and the integrals have non-negative coefficients, every $S_k\le m$. The sums rise and are bounded, so they converge to a solution of (6). That solution is unique, because (10) fixes $M_p$ and hence $m(x)$.

A second limit is the approach to breakdown. Let both readings grow while $r=M_n/M_p$ stays fixed and different from 1. The terms $-1$ in (1) become negligible, leaving

$$\alpha W\to\frac{r\ln r}{r-1},\qquad
\beta W\to\frac{\ln r}{r-1}.$$

Only the ratio of the readings then carries information about the coefficients, so an error in that ratio matters more than a common scale error.

## A silicon carbide example

Consider a 4H-SiC p-i-n photodiode with $W=1000$ nm and a field of 2.8 MV/cm along the growth axis, which puts 280 V across the layer. The readings $M_n=1.3$ and $M_p=3.0$ are round illustrative values, not measurements, and they are milder than a real layer of this width would show at this field. They give

$$\frac{\ln(1.3/3.0)}{1.3-3.0}=\frac{-0.83625}{-1.7}=0.4919.$$

With $W=10^{-4}$ cm,

$$\alpha=\frac{0.3\times0.4919}{10^{-4}\ \text{cm}}
\approx1.48\times10^3\ \text{cm}^{-1},$$

$$\beta=\frac{2.0\times0.4919}{10^{-4}\ \text{cm}}
\approx9.84\times10^3\ \text{cm}^{-1}.$$

Equivalently, these are 0.148 and 0.984 µm$^{-1}$. Their ratio is $\beta/\alpha=2.0/0.3=6.67$. A numerical solution of the flight equations, which does not use (1), returns readings of 1.30000 and 3.00000 for these coefficients.

At the same field and temperature, (11) gives

$$W_B=\frac{\ln(0.15)}{(1476-9838)\ \text{cm}^{-1}}
\approx2.27\times10^{-4}\ \text{cm},$$

or about 2270 nm. As a separate test, the flight equations define an operator that gives the mean offspring of one ionization step. Its largest eigenvalue in magnitude must be 1 at breakdown. The computed value is 1.00001 at $W_B$ and 0.523 for the 1000 nm layer.

The one-carrier estimates $\ln(M_n)/W$ and $\ln(M_p)/W$ are 2624 and 10,986 cm$^{-1}$. Relative to (1), they are high by 78% for electrons and 12% for holes. Equation (8) shows why the electron error is larger. The correct divisor is $\bar m=1/0.4919=2.03$, whereas the one-carrier law uses $0.3/\ln1.3=1.14$. It ignores the strong multiplication by the holes that the electrons release. Inserting both estimates in (11) gives the width of about 1.7 µm quoted at the start.

## Reading errors and impure injection

Write $R=\ln(M_n/M_p)$, so that $W\alpha=(M_n-1)R/D$. Differentiate at fixed $M_p$, using $\partial R/\partial M_n=1/M_n$ and $\partial D/\partial M_n=1$:

$$W\frac{\partial\alpha}{\partial M_n}
=\frac RD+\frac{M_n-1}{M_nD}-\frac{(M_n-1)R}{D^2}
=-\frac{R(M_p-1)}{D^2}+\frac{M_n-1}{M_nD}.$$

The first and third terms were combined through $D-(M_n-1)=-(M_p-1)$. At fixed $M_n$, the derivatives are $\partial R/\partial M_p=-1/M_p$ and $\partial D/\partial M_p=-1$, so

$$W\frac{\partial\alpha}{\partial M_p}
=(M_n-1)\left(\frac R{D^2}-\frac1{M_pD}\right).$$

Exchanging the labels $n$ and $p$ gives the derivatives of $\beta$. In the example the first derivative is $0.579-0.136=0.443$. A reading of $M_n$ that is 1% high, or 0.013, therefore raises $\alpha$ by $0.443\times0.013/0.1476$, about 3.9%. The same relative error in $M_p$ changes $\alpha$ by $-0.6\%$ and $\beta$ by $+0.9\%$. The weaker ionizer suffers because its coefficient rests on the small difference $M_n-1$.

Contamination acts on the same difference. Equations (2) are linear, so the responses to the two injected currents add. If a fraction $f$ of the injected current in the electron run consists of holes, the reading is

$$M_a=(1-f)M_n+fM_p. \tag{12}$$

For $f=0.05$ this is $0.95\times1.3+0.05\times3.0=1.385$. The excess rises from 0.300 to 0.385, and the inferred $\alpha$ is 25% high, while $\beta$ is 2.7% low. Five per cent of electrons in the hole run lowers that reading to 2.915. It changes $\alpha$ by only $+1.6\%$ and $\beta$ by $-2.7\%$.

Known contamination can be removed. Let the hole run contain an electron fraction $g$, so that $M_b=(1-g)M_p+gM_n$. Subtraction gives $M_a-M_b=(1-f-g)D$. Therefore

$$D=\frac{M_a-M_b}{1-f-g},\qquad
M_n=M_a+fD,\qquad M_p=M_b-gD.$$

The correction fails at $f+g=1$, where both runs have the same injected mixture.

## What each derivation assumes

The current balance assumes a steady state and a generation rate fixed by the local currents. Given such a rate, it makes no separate use of the distribution of distances between ionizations. If every flight starts afresh after an ionization, however, only the exponential distribution gives such a rate. The descendant count needs no steady current: it also gives the mean charge collected after a single injection. It does require that carriers do not alter one another's chances. In the current balance the same requirement appears as a field unchanged by the current.

Both derivations assume that a new carrier can ionize at once with its full coefficient. In reality it must first gain energy. For a rough threshold of 4.9 eV, a carrier that loses no energy needs

$$d=\frac{4.9\ \text{V}}{2.8\times10^6\ \text{V/cm}}\approx17.5\ \text{nm}.$$

The flight equations can include this dead space by forbidding ionization over the first distance $d$ of each flight. With the mean distance between ionizations held fixed, the coefficients inferred from (1) are then low by 2.0% for electrons and 3.4% for holes, relative to the inverse mean distances. Doubling $d$, as a trial allowance for energy loss, makes these errors 3.9% and 6.5%. These figures give the injected carrier a dead space too. If it can ionize on entry, the errors are about 1.9% for both carriers, or about 3.6% with $d$ doubled.

A non-uniform field leaves one part of the result intact, the relation for the ratio of the readings. With local coefficients $\alpha(x)$ and $\beta(x)$, differentiation of the count still gives $m'=-(\alpha-\beta)m$, so

$$\ln\frac{M_n}{M_p}=\int_0^W[\alpha(x)-\beta(x)]\,dx.$$

The separate formulas in (1), however, no longer give the coefficients at one definite field.

## The model beside a real diode

The example shares one feature with thin 4H-SiC avalanche photodiodes: holes ionize more strongly than electrons for a field along the growth axis. Its numbers do not describe a real diode. Several commonly used fits for 4H-SiC give a hole coefficient several times larger at 2.8 MV/cm, enough to put a 1000 nm layer past breakdown, although the fits differ considerably among themselves. A hole reading near 3 would belong to a lower field, so the breakdown widths found here are not design values, and the errors quoted for $\alpha$ are likely too small. At such a field those fits put $\beta/\alpha$ in the tens, so $M_n$ lies much closer to 1. For $M_n\approx1.04$ and $M_p=3$, a 5% hole contamination more than triples the inferred $\alpha$, and a 1% error in $M_n$ moves it by about a quarter. Thick drift layers of high-voltage power devices are a different case, with lower fields that can vary by a larger fraction across the layer. Pure injection is at risk in an optical measurement, because light absorbed inside the layer creates pairs whose yield $m(x)$ lies between $M_n$ and $M_p$. Of the effects sized here, the assumed 5% hole contamination of the electron run moves $\alpha$ most.

Other departures are smaller for rough material parameters. A residual donor density of $2\times10^{15}$ cm$^{-3}$ changes the field by 0.037 MV/cm across the layer and, for the field scales $b$ given below, shifts the inferred $\alpha$ by about 0.3% and $\beta$ by less. A hole scale of 12 MV/cm would double the shift in $\alpha$. Field tails of 15 nm in contacts doped to $10^{19}$ cm$^{-3}$ have a similar effect. A crude figure for interband tunnelling is $2\times10^{-13}$ A/cm$^2$, against an assumed total current of 0.01 A/cm$^2$. It uses a triangular barrier of the 3.26 eV indirect gap, a tunnelling mass of 0.2 electron masses and a generous prefactor. It moves by many orders of magnitude with the mass, the barrier shape and the gap, so only its smallness is meaningful. The space charge of that current changes the field by about 0.1 V/cm.

Temperature matters when the coefficients are carried over to device operation. Let each coefficient vary as $\exp(-b/E)$, where $E$ is the field, with rough scales $b=30$ MV/cm for electrons and 20 MV/cm for holes. If each $b$ rises by a fraction $10^{-4}$ of its 300 K value per kelvin, going from 300 to 450 K at fixed field multiplies $\alpha$ by $\exp(-30\times0.015/2.8)$, a fall of about 15%. The corresponding fall in $\beta$ is about 10%. The common fractional rise is an assumption: in a real material the two coefficients may respond differently, so these figures do not replace measurements at the temperature of use. The coefficients also belong to the measured crystal direction: two readings along one axis contain no information about another. The numerical output lists the main inputs and results.

## Table of computed values

```
Layer width W: 1000 nm
Field: 2.8 MV/cm
Voltage across layer: 280 V
Electron-injection reading Mn: 1.3
Hole-injection reading Mp: 3
ln(Mn/Mp): -0.83625
ln(Mn/Mp)/(Mn-Mp): 0.49191
alpha: 1475.7 1/cm
beta: 9838.2 1/cm
alpha in other unit: 0.1476 1/um
beta in other unit: 0.9838 1/um
beta/alpha: 6.667
Branching check Mn: 1.30000
Branching check Mp: 3.00000
Breakdown width at this field: 2269 nm
Spectral radius at breakdown width: 1.00001
Spectral radius for the layer: 0.52302
One-carrier estimate ln(Mn)/W: 2623.6 1/cm
One-carrier estimate ln(Mp)/W: 10986.1 1/cm
One-carrier estimate error: alpha +77.79 %, beta +11.67 %
Mn read 1 % high (linear): alpha +3.90 %, beta -0.43 %
Mp read 1 % high (linear): alpha -0.57 %, beta +0.93 %
Contaminating current fraction: 5 %
Contaminated Mn: 1.385
Contaminated Mp: 2.915
Holes in electron run: alpha +24.86 %, beta -2.71 %
Electrons in hole run: alpha +1.65 %, beta -2.67 %
Rough band gap: 3.26 eV
Rough threshold energy: 4.89 eV
Ballistic dead space: 17.46 nm
Dead-space bias: alpha -1.98 %, beta -3.35 %
Bias with doubled dead space: alpha -3.93 %, beta -6.49 %
Rough electron field scale b: 30 MV/cm
Rough hole field scale b: 20 MV/cm
Rough relative permittivity: 9.7
Rough residual donor density: 2e+15 cm^-3
Field drop across layer: 0.03731 MV/cm
Field-slope bias: alpha -0.32 %, beta -0.03 %
Rough contact doping: 1e+19 cm^-3
Field tail in each contact: 15.01 nm
Contact-tail bias: alpha +0.23 %, beta +0.33 %
Test temperature: 300 K
Temperature of use: 450 K
Rough field-scale rise: 0.0001 1/K
Change at temperature of use: alpha -14.85 %, beta -10.16 %
Rough tunnelling mass: 0.2 electron masses
Tunnelling exponent: 64.22
Generous tunnelling current bound: 2.1e-13 A/cm^2
Total current density: 0.01 A/cm^2
Rough drift speed: 1e+07 cm/s
Space-charge field scale: 0.1164 V/cm
```
